# Idempotency and Purification of the Pseudo Density Operator with an Overlap: a numerical check

```python
"""Result under test: a pseudo density operator K with overlap S is idempotent
when K S K = K, and K -> 3 K S K - 2 K S K S K converges quadratically to such
an operator if its occupations x (eigenvalues of S^1/2 K S^1/2) satisfy
|2x-1| < sqrt(3), x != 1/2; x < 1/2 goes to 0 and x > 1/2 goes to 1.
T maps pseudo to all-electron states, S = T^t T, Ht = T^t H T.
Model: spinless independent electrons in a 1D well, hartree atomic units."""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Symbolic checks of the scalar map
z, b0, b1, b2, b3 = sp.symbols("z b0 b1 b2 b3")
cubic = b0 + b1*z + b2*z**2 + b3*z**3
slope = sp.diff(cubic, z)
sol = sp.solve([cubic.subs(z, 0), cubic.subs(z, 1) - 1,
                slope.subs(z, 0), slope.subs(z, 1)], [b0, b1, b2, b3], dict=True)
assert len(sol) == 1
pz = sp.expand(cubic.subs(sol[0]))
assert sp.expand(pz - 3*z**2 + 2*z**3) == 0
assert sp.expand(1 - pz - (1 - z)**2*(1 + 2*z)) == 0
assert sp.expand(pz.subs(z, 1 - z) - 1 + pz) == 0
qz = z*(1 - z)
assert sp.expand(pz*(1 - pz) - qz**2*(3 + 4*qz)) == 0
golden = (1 + sp.sqrt(5))/2
assert sp.simplify(pz.subs(z, golden) - (1 - golden)) == 0

# All-electron Hamiltonian on a grid
half, step, rc, n_el = 23, 0.25, 1.0, 3
x = step*np.arange(-half, half + 1)
n = len(x)
one = np.eye(n)
H = np.diag(1/step**2 - 6/np.cosh(x)**2)
H -= (np.eye(n, k=1) + np.eye(n, k=-1))/(2*step**2)
eps, psi = eigh(H)

# Two partial waves, smooth partners, dual projectors, transformation T
phi = psi[:, :2]
smooth = phi.copy()
inside = np.abs(x) < rc - 1e-9
match = [half + 4, half + 5]
for col, powers in ((0, (0, 2)), (1, (1, 3))):
    A = np.array([[x[m]**k for k in powers] for m in match])
    coef = np.linalg.solve(A, phi[match, col])
    smooth[inside, col] = sum(c*x[inside]**k for c, k in zip(coef, powers))
weight = np.where(inside, (1 - (x/rc)**2)**2, 0.0)[:, None]
proj = weight*smooth @ np.linalg.inv(smooth.T @ (weight*smooth))
assert np.allclose(proj.T @ smooth, np.eye(2))
T = one + (phi - smooth) @ proj.T
S = T.T @ T
Ht = T.T @ H @ T
s_val, s_vec = eigh(S)
root = (s_vec*np.sqrt(s_val)) @ s_vec.T


def snorm(A):
    return np.linalg.norm(root @ A @ root, 2)


def purify(K):
    KS = K @ S
    new = 3*KS @ K - 2*KS @ KS @ K
    return (new + new.conj().T)/2


# Idempotency of K and of the all-electron density operator
e_gen, C = eigh(Ht, S)
assert np.allclose(e_gen, eps, atol=1e-9)
P = C[:, :n_el] @ C[:, :n_el].T
rho = T @ P @ T.T
assert snorm(P @ S @ P - P) < 1e-11
assert np.allclose(rho, psi[:, :n_el] @ psi[:, :n_el].T, atol=1e-9)
plain = np.linalg.norm(P @ P - P, 2)
assert plain > 1e-3
print(f"grid points {n}, spacing {step} bohr, radius {rc} bohr")
print(f"overlap eigenvalues: min {s_val[0]:.4f}, max {s_val[-1]:.4f}")
print("lowest four levels (hartree):", " ".join(f"{e:.5f}" for e in eps[:4]))
print(f"highest level {eps[-1]:.4f} hartree")
print(f"norm of KSK-K {snorm(P @ S @ P - P):.1e}; of KK-K {plain:.4f}")

# Truncated PAW overlap: same algebra, but T K T^t not exactly idempotent
S_tr = one + proj @ (phi.T @ phi - smooth.T @ smooth) @ proj.T
assert np.linalg.eigvalsh(S_tr)[0] > 0
c_tr = eigh(Ht, S_tr)[1][:, :n_el]
K_tr = c_tr @ c_tr.T
rho_tr = T @ K_tr @ T.T
gap_tr = np.linalg.norm(rho_tr @ rho_tr - rho_tr, 2)
assert np.linalg.norm(K_tr @ S_tr @ K_tr - K_tr, 2) < 1e-10
assert gap_tr > 1e-6
print(f"truncated overlap: norm of rho^2-rho {gap_tr:.3e}")

# Defect recursion for a Hermitian K unrelated to any eigenbasis
rng = np.random.default_rng(4)
G = rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n))
G = (G + G.conj().T)/2
G = G/snorm(G)
D = G - G @ S @ G
G1 = purify(G)
assert snorm(G1 - G1 @ S @ G1 - 3*D @ S @ D - 4*D @ S @ D @ S @ D) < 1e-11

# Purification from a linear function of the Hamiltonian
mu = (eps[n_el - 1] + eps[n_el])/2
alpha = 1/(2*np.max(np.abs(eps - mu)))
Sinv = np.linalg.inv(S)
K = Sinv/2 + alpha*(mu*Sinv - Sinv @ Ht @ Sinv)
K = (K + K.T)/2
print(f"mu {mu:.5f} hartree, alpha {alpha:.6f} per hartree")
print("step  min|2x-1|  error      defect     Tr(KS)    error/previous^2")
errors, frontier, ratios = [], [], 0
for it in range(41):
    err, defect = snorm(K - P), snorm(K - K @ S @ K)
    occ = np.linalg.eigvalsh(root @ K @ root)
    frontier.append(np.min(np.abs(2*occ - 1)))
    text = "-"
    if errors and errors[-1] > 1e-5:
        ratio = err/errors[-1]**2
        assert abs(ratio - (3 - 2*errors[-1])) < 3e-3
        text = f"{ratio:.4f}"
        ratios += 1
    errors.append(err)
    print(f"{it:3d}   {frontier[-1]:.6f}   {err:.3e}  {defect:.3e}"
          f"  {np.trace(K @ S):8.5f}  {text}")
    if defect < 1e-11:
        break
    K = purify(K)
assert ratios > 5 and errors[-1] < 1e-10
energy = np.trace(K @ Ht)
assert abs(energy - eps[:n_el].sum()) < 1e-8
assert abs(np.trace(K @ S) - n_el) < 1e-9
print(f"energy from K {energy:.6f} hartree = {energy*HARTREE_EV:.4f} eV")
print(f"sum of occupied levels {eps[:n_el].sum():.6f} hartree")

# Length of the slow phase and the explicit quadratic bound after it
n_half = next(i for i, s in enumerate(frontier) if s >= 0.5)
low = np.log(0.5/frontier[0])/np.log(1.5)
high = np.log(0.5/frontier[0])/np.log(11/8)
assert low <= n_half < high + 1
for j, err in enumerate(errors[n_half:]):
    assert err <= (3*errors[n_half])**(2**j)/3 + 1e-11
print(f"steps until min|2x-1| >= 1/2: {n_half}; bounds {low:.2f}, {high:.2f}+1")


# Basin boundaries: recursion for preimages against brute-force iteration
def limit_is_one(occupation):
    for _ in range(200):
        occupation = occupation*occupation*(3 - 2*occupation)
    return occupation > 0.5


edges, previous = [], 0.0
for _ in range(3):
    previous = brentq(lambda a: (a**3 - 3*a)/2 - previous, 1, np.sqrt(5), xtol=1e-14)
    edges.append(previous)
scan = np.arange(0.5005, 1.615, 0.001)
result = [limit_is_one(v) for v in scan]
found = []
for i in range(len(scan) - 1):
    if result[i] != result[i + 1]:
        left, right = scan[i], scan[i + 1]
        for _ in range(45):
            mid = (left + right)/2
            if limit_is_one(mid) == result[i]:
                left = mid
            else:
                right = mid
        found.append(left)
assert len(found) == 3
assert np.allclose(found, (1 + np.array(edges))/2, atol=1e-9)
assert abs(found[0] - (1 + np.sqrt(3))/2) < 1e-9
print(f"correct basin: {(1-np.sqrt(3))/2:.6f} < x < {(1+np.sqrt(3))/2:.6f}")
print("first upper boundaries by iteration:", " ".join(f"{v:.6f}" for v in found))
print(f"two-cycle at x = {(1-np.sqrt(5))/2:.6f} and {(1+np.sqrt(5))/2:.6f}")

# Operator test with prescribed occupations
start = np.array([-0.37, -0.36, 0.49, 0.51, 1.20, 1.36, 1.37, 1.60])
B = C[:, :len(start)]
K = (B*start) @ B.T
for _ in range(60):
    K = purify(K)
final = np.diag(B.T @ S @ K @ S @ B)
s0 = 2*start - 1
flips = np.array([sum(abs(s) > a for a in edges) for s in s0])
predicted = (1 + np.sign(s0)*(-1.0)**flips)/2
assert np.allclose(final, predicted, atol=1e-9)
print("start occupations:", " ".join(f"{v:6.2f}" for v in start))
print("final occupations:", " ".join(f"{abs(v):6.2f}" for v in final))
K = 1.63*np.outer(C[:, 0], C[:, 0])
for count in range(1, 31):
    K = purify(K)
    if snorm(K) > 1e6:
        break
assert snorm(K) > 1e6
print(f"start occupation 1.63: norm exceeds 1e6 after {count} steps")

# A general perturbation rotates the limiting projector at first order
A = rng.normal(size=(n, n))
A = (A + A.T)/2
A = A/snorm(A)
tangent = P @ S @ A + A @ S @ P - 2*P @ S @ A @ S @ P
rest = []
for t in (0.02, 0.01):
    first = purify(P + t*A)
    K = first
    for _ in range(12):
        K = purify(K)
    assert snorm(K @ S @ K - K) < 1e-11
    rest.append(snorm(K - P - t*tangent))
assert 3.5 < rest[0]/rest[1] < 4.5
assert abs(np.trace(K @ S) - n_el) < 1e-9
rise = np.trace(K @ Ht) - eps[:n_el].sum()
assert rise > 1e-6 and snorm(K - P) > 0.1*t
print(f"perturbation size {t}: distance to old projector")
print(f"  after one step {snorm(first-P):.6f}, in the limit {snorm(K-P):.6f}")
print(f"  first-order prediction {t*snorm(tangent):.6f}")
print(f"  remainder ratio on halving the size {rest[0]/rest[1]:.3f}")
print(f"  energy above ground state {rise:.6f} hartree")
print("tests ok")
```

Output:

```
grid points 47, spacing 0.25 bohr, radius 1.0 bohr
overlap eigenvalues: min 0.9991, max 3.5253
lowest four levels (hartree): -4.51479 -2.04323 -0.54483 0.05384
highest level 31.7421 hartree
norm of KSK-K 1.2e-15; of KK-K 0.2141
truncated overlap: norm of rho^2-rho 5.527e-03
mu -0.24550 hartree, alpha 0.015631 per hartree
step  min|2x-1|  error      defect     Tr(KS)    error/previous^2
  0   0.009358   4.953e-01  2.500e-01  12.31536  -
  1   0.014036   4.930e-01  2.500e-01  10.08748  2.0094
  2   0.021053   4.895e-01  2.499e-01   8.26886  2.0140
  3   0.031575   4.842e-01  2.498e-01   6.87256  2.0211
  4   0.047347   4.763e-01  2.494e-01   5.83078  2.0316
  5   0.070967   4.645e-01  2.487e-01   5.06745  2.0473
  6   0.106272   4.469e-01  2.472e-01   4.49887  2.0710
  7   0.158808   4.206e-01  2.437e-01   4.05237  2.1063
  8   0.236210   3.819e-01  2.361e-01   3.69334  2.1588
  9   0.347725   3.261e-01  2.198e-01   3.39857  2.2362
 10   0.500565   2.497e-01  1.874e-01   3.17870  2.3477
 11   0.688135   1.559e-01  1.316e-01   3.05283  2.5006
 12   0.869276   6.536e-02  6.109e-02   3.00672  2.6881
 13   0.975484   1.226e-02  1.211e-02   3.00013  2.8693
 14   0.999106   4.471e-04  4.469e-04   3.00000  2.9755
 15   0.999999   5.995e-07  5.995e-07   3.00000  2.9991
 16   1.000000   1.078e-12  1.078e-12   3.00000  -
energy from K -7.102846 hartree = -193.2783 eV
sum of occupied levels -7.102846 hartree
steps until min|2x-1| >= 1/2: 10; bounds 9.81, 12.49+1
correct basin: -0.366025 < x < 1.366025
first upper boundaries by iteration: 1.366025 1.573882 1.610614
two-cycle at x = -0.618034 and 1.618034
start occupations:  -0.37  -0.36   0.49   0.51   1.20   1.36   1.37   1.60
final occupations:   1.00   0.00   0.00   1.00   1.00   1.00   0.00   1.00
start occupation 1.63: norm exceeds 1e6 after 5 steps
perturbation size 0.01: distance to old projector
  after one step 0.007481, in the limit 0.007450
  first-order prediction 0.007456
  remainder ratio on halving the size 3.998
  energy above ground state 0.001754 hartree
tests ok
```
